\section*{A floating metallic node loses one quantum of heat conductance}

\section{A node hotter than expected}

A small metallic node floats between two reservoirs at $10$ mK. One ballistic channel joins it to the left reservoir and two join it to the right. Joule heating supplies the node with $116$ aW. If each of the three channels carries away its full share of heat, as the Wiedemann--Franz law suggests for perfect conductors, the node settles at $13.5$ mK. With a node capacitance of $3$ fF the model below gives $14.9$ mK. Someone who trusted the first number would blame stray heating or a bad contact, although the dc electrical conductance shows no fault.

The cause is the charging energy. At low temperature the node exchanges heat with its reservoirs as if it had $N-1$ channels, while its dc conductance is still that of $N$. I start with one channel and no charging energy, add the capacitance, and then go to $N$ channels.

Throughout, $R_K=h/e^2$, $E_C=e^2/2C$, and $n(\omega,T)=1/(e^{\hbar\omega/kT}-1)$. A channel is a single spin-resolved chiral mode with perfect transmission. The carriers have charge $e$; the heat and the conductance depend on $e^2$, so its sign does not matter. SI units are used.

\section{One free channel, counted twice}

Measure energy from the chemical potential. The heat carried by electrons leaving a reservoir at temperature $T$ is the energy flux above that of the filled Fermi sea:
\begin{equation}
P=\int\frac{dE}{h}\,E\,[f(E)-\theta(-E)]
=\frac{2(kT)^2}{h}\int_0^\infty\frac{y\,dy}{e^y+1}
=\frac{\pi^2k^2T^2}{6h}. \label{free}
\end{equation}
Electrons above the Fermi level and holes below it contribute equally, hence the factor 2; the integral is $\pi^2/12$. The derivative $g_Q=dP/dT=\pi^2k^2T/3h$ is the quantum of heat conductance.

The charging energy acts on current, so the same heat is needed in terms of current. With linear dispersion of velocity $v$, an excess density $\rho$ raises the Fermi level by $hv\rho$ and costs energy $hv\rho^2/2$ per length. This energy moves at speed $v$. With $I=ev\rho$,
\begin{equation}
P=v\,\frac{hv}{2}\langle\rho^2\rangle=\frac{R_K}{2}\langle I^2\rangle ,\label{power}
\end{equation}
where the vacuum part of $\langle I^2\rangle$ is to be removed. The argument is classical, so I test it on the thermal state. The noise that can give up a quantum $\hbar\omega$ is
\begin{equation}
S(\omega)=\frac{e^2}{h}\int dE\,f(E)[1-f(E-\hbar\omega)].
\end{equation}
For Fermi functions $f(E)[1-f(E-\hbar\omega)]=n(\omega)[f(E-\hbar\omega)-f(E)]$, and the integral of the last bracket is $\hbar\omega$. Thus $S=\hbar\omega\,n/R_K$. Positive and negative frequencies contribute equally to the excess noise, so
\begin{equation}
P=\frac{R_K}{2}\,2\int_0^\infty\frac{d\omega}{2\pi}\frac{\hbar\omega\,n}{R_K}
=\int_0^\infty\frac{d\omega}{2\pi}\hbar\omega\,n(\omega,T)
=\frac{(kT)^2}{2\pi\hbar}\frac{\pi^2}{6}. \label{bose}
\end{equation}
Since $2\pi\hbar=h$, this is (\ref{free}). Numerical integration of the two fermionic expressions gives $1.644934\,(kT)^2/h$ both times.

\section{Adding the capacitance}

Let each channel $i$ be a line that comes from a lead, enters the node at $x=0$, leaves it at $x=L$ and returns to a lead. With $\chi(x)=1$ inside the node and $0$ outside,
\begin{equation}
H=\sum_i\frac{hv}{2}\int\rho_i^2\,dx+\frac{Q^2}{2C},\qquad
Q=e\sum_i\int\chi\,\rho_i\,dx .
\end{equation}
Chiral densities obey $[\rho_i(y),\rho_j(x)]=-\frac{i}{2\pi}\delta_{ij}\,\partial_y\delta(y-x)$. The first term of $H$ then gives, after one integration by parts,
\begin{equation}
\frac{i}{\hbar}\,hv\int\rho_i(y)\,[\rho_i(y),\rho_i(x)]\,dy
=\frac{i}{\hbar}\,hv\,\frac{i}{2\pi}\,\partial_x\rho_i=-v\,\partial_x\rho_i ,
\end{equation}
which is motion to the right, as it should be. For the second term, $[Q,\rho_i(x)]=\frac{ie}{2\pi}\chi'(x)$ is a number, so $[Q^2/2C,\rho_i]=(Q/C)[Q,\rho_i]$. Together,
\begin{equation}
\partial_t\rho_i+v\,\partial_x\rho_i=-\frac{e}{h}\,\partial_xU,\qquad U(x)=\frac{Q}{C}\chi(x). \label{eom}
\end{equation}
This is charge conservation with current $I_i=ev\rho_i+U/R_K$.

Inside the node $U$ is uniform, so the density moves freely there. At the exit the free part $\xi_i=ev\rho_i(L^-)$ arrives from the interior, and continuity of the current gives
\begin{equation}
I_{\mathrm{out},i}=\xi_i+\frac{Q}{R_KC}. \label{out}
\end{equation}

Here the physical assumption about the metal enters. Electrons stay in the node long enough to forget where they came from and to reach a temperature $T_n$, and the level spacing is far below $kT_n$. The $\xi_i$ are then independent of one another and of the incoming currents, with the noise of a free channel at $T_n$. The Hamiltonian does not describe this relaxation; it is put in by hand.

\subsection*{The case $N=1$}

Charge balance is $\dot Q=I_{\mathrm{in}}-I_{\mathrm{out}}=I_{\mathrm{in}}-\xi-Q/R_KC$. With time dependence $e^{-i\omega t}$ and $\tau=R_KC$,
\begin{equation}
\frac{Q}{R_KC}=\frac{I_{\mathrm{in}}-\xi}{1-i\omega\tau},\qquad
I_{\mathrm{out}}=\frac{I_{\mathrm{in}}}{1-i\omega\tau}+\frac{-i\omega\tau}{1-i\omega\tau}\,\xi . \label{one}
\end{equation}
For $\omega\tau\ll1$ the outgoing current copies the incoming one. Any excess charge shifts the node potential, which drives that charge out again within a time of order $\tau$. On slower scales the charge hardly changes, so what comes in must go out, and the noise of the hot node stays inside.

The squared moduli of the two coefficients, $1/(1+\omega^2\tau^2)$ and $\omega^2\tau^2/(1+\omega^2\tau^2)$, add to 1. The outgoing vacuum noise therefore equals the incoming one, and no heat flows at zero temperature. By (\ref{bose}), outgoing minus incoming power is
\begin{equation}
J_1=\int_0^\infty\frac{d\omega}{2\pi}\hbar\omega\,\frac{\omega^2\tau^2}{1+\omega^2\tau^2}\,[n(\omega,T_n)-n(\omega,T_0)]. \label{J1}
\end{equation}
In a steady state the mean of $Q^2/2C$ is constant, so $J_1$ is heat lost by the electrons of the node.

For low temperature replace the fraction by $\omega^2\tau^2$ and use $\int_0^\infty y^3dy/(e^y-1)=\pi^4/15$:
\begin{equation}
J_1\simeq\frac{\hbar\tau^2}{2\pi}\frac{\pi^4}{15}\Big(\frac{k}{\hbar}\Big)^4(T_n^4-T_0^4).
\end{equation}
Divided by the free-channel heat $\pi^2k^2(T_n^2-T_0^2)/6h$, this is
\begin{equation}
r=\frac{2\pi^2}{5}\Big(\frac{k\tau}{\hbar}\Big)^2(T_n^2+T_0^2). \label{ratio}
\end{equation}
A single channel thus becomes a thermal insulator as $T\to0$ while it transmits every electron.

\section{$N$ channels}

The balance is now $\dot Q=\sum_j(I_{\mathrm{in},j}-\xi_j)-NQ/R_KC$. The node relaxes through $N$ channels in parallel, so
\begin{equation}
\tau=\frac{R_KC}{N},\qquad \frac{\hbar}{\tau}=\frac{N\hbar e^2}{hC}=\frac{NE_C}{\pi}.
\end{equation}
Solving for $Q$ and inserting it in (\ref{out}),
\begin{equation}
I_{\mathrm{out},i}=\xi_i+a\sum_j(I_{\mathrm{in},j}-\xi_j),\qquad a=\frac{1}{N(1-i\omega\tau)}. \label{scatt}
\end{equation}

The second term is the same for every $i$. This suggests an orthonormal change of basis: one charge mode $I_c=N^{-1/2}\sum_iI_i$ and $N-1$ neutral modes whose coefficients sum to zero. The change leaves $\sum_iI_i^2$, and with it the total power, unaltered. For a neutral mode the second term cancels, and the outgoing current is the free node current. For the charge mode, summing (\ref{scatt}) over $i$ and dividing by $\sqrt N$ gives
\begin{equation}
I_{\mathrm{out},c}=(1-Na)\,\xi_c+Na\,I_{\mathrm{in},c},\qquad Na=\frac{1}{1-i\omega\tau},
\end{equation}
which is (\ref{one}) again. The node with $N$ channels is thus $N-1$ free channels plus one channel of the kind already solved:
\begin{equation}
J=\int_0^\infty\frac{d\omega}{2\pi}\hbar\omega\Big[N-\frac{1}{1+\omega^2\tau^2}\Big][n(\omega,T_n)-n(\omega,T_0)]. \label{J}
\end{equation}
For $kT_n,kT_0\ll\hbar/\tau$ the bracket is $N-1$ at all thermally occupied frequencies, and
\begin{equation}
J\to(N-1)\,\frac{\pi^2k^2}{6h}\,(T_n^2-T_0^2). \label{law}
\end{equation}
One quantum is missing, whatever $N$ is. No particular channel is closed: what is lost is the collective mode in which all channels carry charge out together.

\subsection*{Test against the equation of motion}

Equation (\ref{eom}) can be solved without the algebra that followed it. Charge was moved numerically along discretised lines in steps of $\tau/400$, with a potential kick at the two node edges set by the charge counted inside. Fourier transforms of the response to single pulses gave the heat. For $kT\tau/\hbar=0.06$ in the node and $0.03$ in the reservoirs, $J$ in units of the free-channel heat is $0.0166$, $1.0166$, $2.0166$ and $4.0166$ for $N=1,2,3,5$. These agree with (\ref{J}) within the tolerance of $0.5\,\%$ set by the time step. The leading term (\ref{ratio}) gives $r=0.0178$ for the excess over $N-1$; the next term in the expansion of $\omega^2\tau^2/(1+\omega^2\tau^2)$ is negative and lowers it.

\section{How exact is one quantum?}

Let $T_n$ exceed $T_0=T$ slightly and put $\vartheta=kT\tau/\hbar$, $y=\hbar\omega/kT$. From
\begin{equation}
\hbar\omega\,\frac{\partial n}{\partial T}=k\,\frac{y^2e^y}{(e^y-1)^2}=k\Big(\frac{y/2}{\sinh(y/2)}\Big)^2
\end{equation}
the blocked part of (\ref{J}), divided by $g_Q=\pi k^2T/6\hbar$, is
\begin{equation}
\ell(\vartheta)=\frac{3}{\pi^2}\int_0^\infty dy\,\Big(\frac{y/2}{\sinh(y/2)}\Big)^2\frac{1}{1+\vartheta^2y^2}. \label{loss}
\end{equation}

\emph{Cold limit.} Expand the last factor to order $\vartheta^2$. The zeroth integral is $\pi^2/3$. The next one, by parts, is $\int y^4(-dn/dy)\,dy=4\int y^3n\,dy=4\pi^4/15$. Hence
\begin{equation}
\ell\simeq1-\frac{4\pi^2}{5}\vartheta^2 .
\end{equation}
The loss equals one quantum in the limit $\vartheta\to0$ and is smaller at any finite temperature.

\emph{Hot limit.} For $\vartheta\gg1$ the Lorentzian confines $y$ to about $1/\vartheta$, where the first factor is 1. The integral is $\pi/2\vartheta$, and
\begin{equation}
\ell\simeq\frac{3}{2\pi\vartheta}=\frac{3\hbar}{2\pi kT\tau}. \label{hot}
\end{equation}
The blocked conductance itself tends to the constant $k/4\tau$. It becomes unimportant because the heat quantum grows with $T$. This power-law recovery is slow.

\section{The dc conductance}

Let $N_L$ channels come from a reservoir at voltage $V$ and $N_R=N-N_L$ from a grounded one. The mean incoming currents are $V/R_K$ and $0$. At $\omega=0$, $a=1/N$, and (\ref{scatt}) gives
\begin{equation}
\bar I_{\mathrm{out},i}=\bar\xi_i+\frac1N\sum_j(\bar I_{\mathrm{in},j}-\bar\xi_j)=\frac{N_L}{N}\frac{V}{R_K}.
\end{equation}
A mean $\bar\xi$ common to all channels, such as a gate would cause, cancels. The current leaving the left reservoir is
\begin{equation}
I=N_L\frac{V}{R_K}-N_L\frac{N_L}{N}\frac{V}{R_K}=\frac{N_LN_R}{N}\frac{V}{R_K}. \label{G}
\end{equation}
This is the series combination of $N_L$ and $N_R$ conductance quanta, at any temperature and for any $C$. The capacitance sets how long the node takes to reach its mean charge, not the current that flows afterwards. At finite frequency $a$ depends on $\tau$, so the statement concerns the dc conductance. Numerical propagation with a constant current fed into one of three channels gives $0.666667\,e^2/h$ for one capacitance and again for ten times that capacitance; (\ref{G}) gives $2/3$.

Why does blocking the charge mode cost heat but no conductance? In a steady state the outgoing total equals the incoming total for any $C$, so the net currents $\bar I_{\mathrm{in},i}-\bar I_{\mathrm{out},i}$ sum to zero. The dc current is therefore a neutral pattern and runs entirely in the $N-1$ modes that are not blocked; for $N=1$ there is no such mode and no dc current. Without charging energy all $N$ modes cool the node, each because its outgoing fluctuations differ from the incoming ones, and for the charge mode the charging energy forbids that difference at low frequency.

The Joule heat left in the node follows from (\ref{power}) applied to the mean currents:
\begin{equation}
P_J=\frac{R_K}{2}\Big[N_L\frac{V^2}{R_K^2}-N\Big(\frac{N_L}{N}\frac{V}{R_K}\Big)^2\Big]
=\frac{V^2}{2R_K}\frac{N_LN_R}{N}=\frac{IV}{2}. \label{joule}
\end{equation}
The other half of $IV$ is released in the reservoirs.

\section{Heat that passes through is not reduced}

Now let the reservoirs have temperatures $T_L$ and $T_R$, with no bias and no other heat path from the node. Does the heat from left to right also lose a quantum?

In (\ref{scatt}) each incoming channel contributes to output $i$ with weight $|a|^2$. The node sources have total weight $|1-a|^2+(N-1)|a|^2=1-2\,\mathrm{Re}\,a+N|a|^2$. Since $a=(1+i\omega\tau)/[N(1+\omega^2\tau^2)]$, one has $\mathrm{Re}\,a=N|a|^2$, and this weight is $1-N|a|^2$. Neither weight depends on $i$, so every outgoing channel carries the same power $P_{\mathrm{out}}$. The node neither gains nor loses heat, hence $NP_{\mathrm{out}}=N_LP_L+N_RP_R$, with $P_{L,R}=\pi^2k^2T_{L,R}^2/6h$. The heat leaving the left reservoir is
\begin{equation}
N_L(P_L-P_{\mathrm{out}})=\frac{N_LN_R}{N}\,\frac{\pi^2k^2}{6h}\,(T_L^2-T_R^2).
\end{equation}
It contains no $\tau$ and matches (\ref{G}) as Wiedemann and Franz would have it. The missing quantum belongs to heat exchanged between the node and its surroundings, and the heat passing from left to right does not reveal it. The direct way to see it is to heat or cool the node itself.

\section{Numbers for a GaAs device}

Take $C=3$ fF, $N_L=1$, $N_R=2$, $T_0=10$ mK and $V=3\,\mu$V. Then $E_C=26.7\,\mu$eV, or $310$ mK, and
\begin{equation}
\tau=\frac{25\,813\ \Omega\times3\ \mathrm{fF}}{3}=25.8\ \mathrm{ps},\qquad \frac{\hbar}{k\tau}=296\ \mathrm{mK}.
\end{equation}
The conductance is $\frac23/R_K=25.83\,\mu$S, the current $77.5$ pA, and $P_J=\frac12(25.83\,\mu\mathrm S)(3\,\mu\mathrm V)^2=116.2$ aW. With $\pi^2k^2/6h=0.4732$ pW/K$^2$, setting (\ref{law}) equal to $P_J$ gives
\begin{equation}
T_n=\sqrt{(10\ \mathrm{mK})^2+\frac{116.2\ \mathrm{aW}}{2\times0.4732\ \mathrm{pW/K^2}}}=14.93\ \mathrm{mK}.
\end{equation}
With 3 in place of 2 the result is $13.49$ mK. The full expression (\ref{J}) gives $14.90$ mK, and the blocked part of the heat flow amounts to $0.986$ of what one free channel would carry between the same temperatures.

At fixed $C$ and $N$, the differential loss (\ref{loss}) is $0.991$ of a quantum at $10$ mK, $0.935$ at $30$ mK, $0.683$ at $100$ mK, $0.354$ at $300$ mK and $0.046$ at $3$ K. At $3$ K the hot limit (\ref{hot}) gives $0.047$. A tenth of $\hbar/k\tau$ is therefore cold enough for a loss within about $7\,\%$ of one quantum.

These parameters are rough values for a micrometre-sized alloyed metal contact in a GaAs two-dimensional electron gas in the quantum Hall regime. One assumption such a device breaks is that heat leaves through the channels alone. For a node of $2\,\mu$m$^3$ and a rough phonon coupling of $2\times10^9$ W\,m$^{-3}$K$^{-5}$, with cooling proportional to $T_n^5-T_0^5$, phonons remove $2.5$ aW at $14.9$ mK, about $2\,\%$ of the Joule power. They lower $T_n$ to $14.8$ mK, a larger shift than the finite-temperature correction but far smaller than the gap to $13.5$ mK. The fifth power makes phonons more important in a hotter node. With these rough values their differential heat conductance, proportional to $5T^4$, is about $28\,\%$ of that of the channels at $30$ mK and exceeds it at $50$ mK. The losses listed above for higher temperatures therefore describe the channels alone, not the total cooling of this device. For a rough metallic density of states the level spacing divided by $k$ is $0.4\,\mu$K, far below $T_n$, and the rms temperature fluctuation is $0.3\,\%$. The node then has a well-defined temperature provided its electrons exchange energy among themselves faster than the dwell time of $44\,\mu$s; that rate is not estimated here. The cyclotron gap of GaAs at $4$ T is about $5400\,kT_n$, so thermal excitation between Landau levels is negligible. The smaller spin gap must also be large compared with $kT_n$ for the channels to be spin-resolved; it is not estimated here.

\section{Where the cold limit itself fails}

Perfect transmission is the delicate assumption. Reflection at contact $i$ moves an electron from the outgoing to the incoming side, so its amplitude contains a phase driven by $I_{\mathrm{out},i}-I_{\mathrm{in},i}$. At low frequency
\begin{equation}
I_{\mathrm{out},i}-I_{\mathrm{in},i}=\Big(\xi_i-\frac1N\sum_j\xi_j\Big)-\Big(I_{\mathrm{in},i}-\frac1N\sum_jI_{\mathrm{in},j}\Big).
\end{equation}
Each bracket has noise weight $(1-\frac1N)^2+\frac{N-1}{N^2}=1-\frac1N$, so the total is $2(1-\frac1N)$ instead of the free value 2. For Gaussian noise this weight is the exponent with which the phase correlator decays in time. A free contact, with decay $t^{-2}$, has a reflection independent of temperature. The slower decay $t^{-2+2/N}$, cut off at $t\sim\hbar/kT$, makes weak reflection grow as $T^{-2/N}$ below $\hbar/k\tau$.

For a bare reflection of $10^{-3}$ and $N=3$ the estimate at $10$ mK is $10^{-3}(296/10)^{2/3}\approx10^{-2}$, up to a prefactor of order one. The growth is also cut off by the node temperature and by the voltage drop across the contact, here $2\,\mu$V ($23$ mK) on the left and $1\,\mu$V on the right. Second-order backscattering at a single temperature between $10$ and $15$ mK with these drops gives an enhancement of about $6$ to $8$ instead of $9.6$. Further cooling, with the bias lowered along with it, thus brings the loss closer to one quantum while it strengthens any flaw in the contacts, and a flawed contact does change the electrical conductance. In a real device, (\ref{law}) and (\ref{G}) hold together in a window: cold compared with $NE_C/\pi k$ and cold enough for phonon cooling to be small, yet warm enough for the enhanced reflection to stay small. For the device above phonons set the upper end. With the rough coupling used here, their differential heat conductance reaches a tenth of that of the channels at about $21$ mK, far below $NE_C/\pi k$; a coupling three times larger or smaller moves this to about $15$ or $31$ mK. The numerical output below lists the main values of the example.

\section*{Numbers as computed}
\begin{verbatim}
TESTS
free channel heat, fermions: 1.644934 (kT)^2/h
free channel heat, noise:    1.644934 (kT)^2/h
simulated node heat, in free-channel units
 (cold: kT tau/hbar = 0.06 and 0.03; hot: 2 and 1)
  N=1: cold 0.0166, hot 0.7404
  N=2: cold 1.0166, hot 1.7404
  N=3: cold 2.0166, hot 2.7404
  N=5: cold 4.0166, hot 4.7404
L-to-R heat, simulated/free: 1.0000
dc conductance, small C: 0.666667 e^2/h
dc conductance, 10x C:   0.666667 e^2/h
EXAMPLE
channels N, N_L, N_R: 3, 1, 2
capacitance C: 3.0 fF
reservoir temperature T0: 10.0 mK
bias V: 3.0 uV
R_K: 25812.8 ohm
charging energy E_C: 26.70 ueV = 310 mK
charge relaxation time tau: 25.81 ps
crossover hbar/(k tau): 295.9 mK
conductance G: 25.827 uS
current: 77.48 pA
Joule power into node: 116.22 aW
pi^2 k^2/(6h): 0.4732 pW/K^2
heat quantum at T0: 9.464 fW/K
node temperature, full formula: 14.898 mK
node temperature, N-1 law: 14.926 mK
node temperature, no charging energy: 13.486 mK
channels' worth of heat lost here: 0.9862
differential loss in heat quanta
  T = 10 mK: 0.9913
  T = 30 mK: 0.9348
  T = 100 mK: 0.6834
  T = 300 mK: 0.3541
  T = 1000 mK: 0.1289
  T = 3000 mK: 0.0457
NEGLECTED EFFECTS (rough inputs)
phonon coupling: 2e+09 W/(m^3 K^5)
node volume: 2.0 um^3
density of states: 1e+47 1/(J m^3)
phonon cooling: 2.54 aW = 2.2 % of Joule
node temperature with phonons: 14.812 mK
contact reflection, bare: 1e-03
contact reflection at T0, estimate: 9.6e-03
node level spacing/k: 0.36 uK
dwell time: 44 us
rms temperature fluctuation: 0.27 %
C over quantum capacitance: 5.8e-07
cyclotron gap at 4 T: 6.91 meV = 5383 kT
\end{verbatim}
